**Repulsion range from the bond length and force constant of an ionic halide**

The program tests $\rho=r_e/(2+k r_e^3/C)$ for the potential $V(r)=-C/r+A e^{-r/\rho}$. Here $r_e$ is the equilibrium distance, $k$ the harmonic force constant, $C$ the Coulomb strength, $A$ the repulsion amplitude and $\rho$ the repulsion range. It minimizes three potentials with chosen parameters, takes their curvature by finite differences, and asserts that the formula recovers the range; the largest relative error is $3.2\times10^{-7}$. Further assertions cover the threshold for a well, the inner maximum, the sensitivities, and the inversion with polarization or dispersion added. Vibrational shifts are compared with grid diagonalization, and the classical thermal length with quadrature and a quantum sum. For rough inputs in the regime of sodium chloride the output gives $\rho=0.281$ Å. Two trial changes, an anion polarizability of 3 Å$^3$ (below that of a free chloride ion) and an effective charge of 0.9, move this by $+14\%$ and $-15\%$, while using the fundamental or a hot mean length in place of equilibrium data moves it by about 2%.

## Numerical check

```python
"""
Repulsion range of an ionic diatomic halide from bond length and force constant.
Model: V(r) = -C/r + A*exp(-r/rho), energy zero at separated ions.
Result under test: rho = re/(2 + k*re**3/C), A = C*rho/re**2*exp(re/rho),
where re is the position of the minimum and k = V''(re) > 0.
C: Coulomb strength; A: repulsion amplitude; rho: repulsion range.
Working units are eV and angstrom unless a comment says atomic units.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def range_formula(bond, force_constant, strength):
    return bond / (2 + force_constant * bond**3 / strength)


def potential(r, strength, amplitude, rho):
    return -strength / r + amplitude * np.exp(-r / rho)


def numeric_range(bond, force_constant, attraction):
    """Find rho by root search, with all derivatives taken numerically."""
    slope = mp.diff(attraction, bond)

    def mismatch(rho):
        def shape(r):
            return mp.exp(-(r - bond) / rho)
        scale = -slope / mp.diff(shape, bond)
        curvature = mp.diff(lambda r: attraction(r) + scale * shape(r), bond, 2)
        return float(curvature - force_constant)

    return brentq(mismatch, 0.02 * bond, 0.9 * bond, xtol=1e-13)


# Forward test in atomic units: choose A and rho, measure the well, invert.
worst_recovery = 0.0
for strength, amplitude, true_rho in [(1, 130, 0.53), (1, 60, 0.65), (0.7, 100, 0.5)]:
    def curve(r):
        return potential(r, strength, amplitude, true_rho)
    found = minimize_scalar(curve, bounds=(2 * true_rho, 40 * true_rho),
                            method="bounded", options={"xatol": 1e-10})
    h = 1e-3
    curvature = (curve(found.x + h) - 2 * curve(found.x) + curve(found.x - h)) / h**2
    recovered = range_formula(found.x, curvature, strength)
    worst_recovery = max(worst_recovery, abs(recovered / true_rho - 1))
    depth = strength / found.x * (1 - recovered / found.x)
    assert abs(depth / -found.fun - 1) < 1e-5
    # Threshold for a well: two stationary points above it, none below it.
    threshold = strength * np.e**2 / (4 * true_rho)
    grid = np.linspace(0.05 * true_rho, 30 * true_rho, 20001)
    for factor, expected in [(1.01, 2), (0.99, 0)]:
        steps = np.diff(potential(grid, strength, factor * threshold, true_rho))
        assert np.count_nonzero(np.diff(np.sign(steps))) == expected
assert worst_recovery < 1e-5  # finite-difference error sets this tolerance

# Worked example: rough values in the regime of gaseous sodium chloride.
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr = sc.physical_constants["Bohr radius"][0] * 1e10
C = hartree * bohr
re, k = 2.4, 6.8
temperature = 1000.0
rho = range_formula(re, k, C)
A = C * rho / re**2 * np.exp(re / rho)
D = C / re * (1 - rho / re)
rho_numeric = numeric_range(re, k, lambda r: -C / r)
assert abs(rho_numeric / rho - 1) < 1e-8

# Inner maximum of the example's curve.
r_top = float(np.real(-2 * rho * lambertw(-np.sqrt(C * rho / A) / (2 * rho))))
top = minimize_scalar(lambda r: -potential(r, C, A, rho),
                      bounds=(1e-3, 2 * rho), method="bounded",
                      options={"xatol": 1e-10})
assert abs(top.x / r_top - 1) < 1e-5
barrier = -top.fun + D

# Crossing with the neutral-atom limit, from rough atomic energies.
ionization, affinity = 5.1, 3.6
gap = ionization - affinity
crossing = brentq(lambda r: potential(r, C, A, rho) + gap, re, 50)
assert abs(crossing * gap / C - 1) < 1e-6

# Logarithmic sensitivities against differences of the numerical inversion.
sens_k = -(1 - 2 * rho / re)
sens_re = -2 + 6 * rho / re
sens_C = 1 - 2 * rho / re
d = 1e-4


def log_range(bond_factor, k_factor, c_factor):
    return np.log(numeric_range(re * bond_factor, k * k_factor,
                                lambda r: -C * c_factor / r))


up, down = np.exp(d), np.exp(-d)
assert abs((log_range(1, up, 1) - log_range(1, down, 1)) / (2 * d) - sens_k) < 1e-5
assert abs((log_range(up, 1, 1) - log_range(down, 1, 1)) / (2 * d) - sens_re) < 1e-5
assert abs((log_range(1, 1, up) - log_range(1, 1, down)) / (2 * d) - sens_C) < 1e-5

# Neglected attractions: anion polarization and dispersion, rough strengths.
alpha, C6, partial_charge = 3.0, 7.0, 0.9
slope_pol = C / re**2 + 2 * C * alpha / re**5
curv_pol = -2 * C / re**3 - 10 * C * alpha / re**6
rho_pol = slope_pol / (k - curv_pol)
D_pol = C / re + C * alpha / (2 * re**4) - rho_pol * slope_pol
slope_disp = C / re**2 + 6 * C6 / re**7
curv_disp = -2 * C / re**3 - 42 * C6 / re**8
rho_disp = slope_disp / (k - curv_disp)
check_pol = numeric_range(re, k, lambda r: -C / r - C * alpha / (2 * r**4))
check_disp = numeric_range(re, k, lambda r: -C / r - C6 / r**6)
assert abs(check_pol / rho_pol - 1) < 1e-8
assert abs(check_disp / rho_disp - 1) < 1e-8
rho_charge = range_formula(re, k, C * partial_charge**2)

# Nuclear motion: sinc-basis diagonalization, rough isotope masses 23 u and 35 u.
mass_metal, mass_halogen = 23.0, 35.0
reduced_u = mass_metal * mass_halogen / (mass_metal + mass_halogen)
kin = sc.hbar**2 / (2 * reduced_u * sc.atomic_mass) / sc.e * 1e20
quantum = np.sqrt(2 * kin * k)
third = 6 * C / re**4 - C / (rho**2 * re**2)
fourth = -24 * C / re**5 + C / (rho**3 * re**2)
third_num = float(mp.diff(lambda r: -C / r + A * mp.exp(-r / rho), re, 3))
fourth_num = float(mp.diff(lambda r: -C / r + A * mp.exp(-r / rho), re, 4))
assert abs(third_num / third - 1) < 1e-7
assert abs(fourth_num / fourth - 1) < 1e-7
points = np.linspace(1.7, 4.2, 230)
dx = points[1] - points[0]
offset = np.subtract.outer(np.arange(points.size), np.arange(points.size))
safe = np.where(offset == 0, 1, offset)
kinetic = kin / dx**2 * np.where(offset == 0, np.pi**2 / 3,
                                 2 * (-1.0)**np.abs(offset) / safe**2)
well = potential(points, C, A, rho) + D
levels, states = eigh(kinetic + np.diag(well))
fundamental = levels[1] - levels[0]
zero_shift = np.sum(states[:, 0]**2 * points) - re
spread = quantum / (2 * k)
fund_change = -5 / 3 * third**2 * spread**3 / quantum + fourth * spread**2 / 2
zero_formula = -third * quantum / (4 * k**2)
# Both formulas are leading order in the anharmonicity, hence five percent.
assert abs((fundamental - quantum) / fund_change - 1) < 0.05
assert abs(zero_shift / zero_formula - 1) < 0.05


def classical_shift(kT):
    r = np.linspace(1.7, 4.2, 20001)
    weight = r**2 * np.exp(-(potential(r, C, A, rho) + D) / kT)
    return np.sum(weight * r) / np.sum(weight) - re


def shift_formula(kT):
    return -third * kT / (2 * k**2) + 2 * kT / (k * re)


assert abs(classical_shift(1e-3) / shift_formula(1e-3) - 1) < 0.01
kT = sc.k * temperature / sc.e
hot_shift = classical_shift(kT)
norm = total = 0.0
for J in range(0, 300, 5):  # smooth summand, so every fifth J is enough
    energy, vectors = eigh(kinetic + np.diag(well + kin * J * (J + 1) / points**2))
    weight = (2 * J + 1) * np.exp(-energy / kT)
    norm += weight.sum()
    total += np.sum(weight * (points @ vectors**2))
hot_quantum = total / norm - re
assert abs(hot_quantum / hot_shift - 1) < 0.05  # size of the quantum correction

rho_hot = range_formula(re + hot_quantum, k, C)
k_fund = fundamental**2 / (2 * kin)
rho_fund = range_formula(re, k_fund, C)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


def percent(new):
    return 100 * (new / rho - 1)


print(f"largest relative error in recovered range: {worst_recovery:.1e}")
show("Coulomb strength C", C, "eV angstrom")
show("input bond length (rough)", re, "angstrom", 1)
show("input force constant (rough)", k, "eV/angstrom^2", 1)
show("dimensionless stiffness k re^3/C", k * re**3 / C)
show("repulsion range rho", rho, "angstrom")
show("repulsion range rho", rho / bohr, "bohr")
show("range from numerical inversion", rho_numeric, "angstrom")
show("ratio rho/re", rho / re)
show("repulsion amplitude A", A, "eV", 0)
show("Coulomb energy magnitude at re", C / re, "eV", 3)
show("repulsion energy at re", A * np.exp(-re / rho), "eV", 3)
show("separation energy to ions D", D, "eV", 3)
show("radius of inner maximum", r_top, "angstrom")
show("inner maximum above the minimum", barrier, "eV", 0)
show("metal ionization energy (rough)", ionization, "eV", 1)
show("halogen electron affinity (rough)", affinity, "eV", 1)
show("separation energy to neutral atoms", D - gap, "eV", 2)
show("ionic-neutral crossing radius", crossing, "angstrom", 1)
show("sensitivity dln(rho)/dln(k)", sens_k, "", 3)
show("sensitivity dln(rho)/dln(re)", sens_re, "", 3)
show("sensitivity dln(rho)/dln(C)", sens_C, "", 3)
show("anion polarizability (rough)", alpha, "angstrom^3", 1)
show("range with polarization", rho_pol, "angstrom")
show("change of range, polarization", percent(rho_pol), "%", 1)
show("ionic separation energy with polarization", D_pol, "eV", 3)
show("dispersion coefficient (rough)", C6, "eV angstrom^6", 1)
show("change of range, dispersion", percent(rho_disp), "%", 1)
show("trial effective charge", partial_charge, "e", 1)
show("range with effective charge", rho_charge, "angstrom")
show("change of range, effective charge", percent(rho_charge), "%", 1)
show("metal mass (rough)", mass_metal, "u", 0)
show("halogen mass (rough)", mass_halogen, "u", 0)
show("reduced mass", reduced_u, "u", 2)
show("third derivative at re", third, "eV/angstrom^3", 2)
show("fourth derivative at re", fourth, "eV/angstrom^4", 1)
show("harmonic quantum", quantum, "eV", 5)
show("fundamental transition", fundamental, "eV", 5)
show("fundamental minus harmonic, diagonalized", fundamental - quantum, "eV", 6)
show("fundamental minus harmonic, formula", fund_change, "eV", 6)
show("force constant inferred from fundamental", k_fund, "eV/angstrom^2", 3)
show("change of range, fundamental used", percent(rho_fund), "%", 1)
show("zero-point length shift, diagonalized", zero_shift, "angstrom", 5)
show("zero-point length shift, formula", zero_formula, "angstrom", 5)
show("temperature of use (rough)", temperature, "K", 0)
show("thermal energy", kT, "eV")
show("hot length shift, leading formula", shift_formula(kT), "angstrom")
show("hot length shift, classical quadrature", hot_shift, "angstrom")
show("hot length shift, quantum sum", hot_quantum, "angstrom")
show("change of range, hot mean length used", percent(rho_hot), "%", 1)
print("every check passed")
```

Running it gives:

```
largest relative error in recovered range: 3.2e-07
Coulomb strength C: 14.3996 eV angstrom
input bond length (rough): 2.4 angstrom
input force constant (rough): 6.8 eV/angstrom^2
dimensionless stiffness k re^3/C: 6.5282
repulsion range rho: 0.2814 angstrom
repulsion range rho: 0.5318 bohr
range from numerical inversion: 0.2814 angstrom
ratio rho/re: 0.1173
repulsion amplitude A: 3556 eV
Coulomb energy magnitude at re: 6.000 eV
repulsion energy at re: 0.704 eV
separation energy to ions D: 5.296 eV
radius of inner maximum: 0.0360 angstrom
inner maximum above the minimum: 2735 eV
metal ionization energy (rough): 5.1 eV
halogen electron affinity (rough): 3.6 eV
separation energy to neutral atoms: 3.80 eV
ionic-neutral crossing radius: 9.6 angstrom
sensitivity dln(rho)/dln(k): -0.765
sensitivity dln(rho)/dln(re): -1.296
sensitivity dln(rho)/dln(C): 0.765
anion polarizability (rough): 3.0 angstrom^3
range with polarization: 0.3217 angstrom
change of range, polarization: 14.3 %
ionic separation energy with polarization: 5.498 eV
dispersion coefficient (rough): 7.0 eV angstrom^6
change of range, dispersion: 0.6 %
trial effective charge: 0.9 e
range with effective charge: 0.2386 angstrom
change of range, effective charge: -15.2 %
metal mass (rough): 23 u
halogen mass (rough): 35 u
reduced mass: 13.88 u
third derivative at re: -28.96 eV/angstrom^3
fourth derivative at re: 107.8 eV/angstrom^4
harmonic quantum: 0.04526 eV
fundamental transition: 0.04472 eV
fundamental minus harmonic, diagonalized: -0.000538 eV
fundamental minus harmonic, formula: -0.000541 eV
force constant inferred from fundamental: 6.639 eV/angstrom^2
change of range, fundamental used: 1.8 %
zero-point length shift, diagonalized: 0.00710 angstrom
zero-point length shift, formula: 0.00709 angstrom
temperature of use (rough): 1000 K
thermal energy: 0.0862 eV
hot length shift, leading formula: 0.0375 angstrom
hot length shift, classical quadrature: 0.0410 angstrom
hot length shift, quantum sum: 0.0416 angstrom
change of range, hot mean length used: -2.2 %
every check passed
```
